**Pairing of alternately reflecting and absorbing steps**

With equal terraces of width \(L\), each absorbing step (A) meets the reflecting step (R) on its downhill side at a deposited coverage \(\theta=Ft=1/2\), where \(F\) is the flux in monolayers per second. The program solves adatom diffusion on each terrace by finite volumes, moves a periodic train of steps with the resulting fluxes, and asserts this coverage; the output shows 0.500000 ML. It also asserts the law for unequal terraces (0.35 ML for the train used) and the law for R steps that absorb weakly, with \(\varepsilon=kL/D\), attachment velocity \(k\) and diffusivity \(D\). At \(\varepsilon=0.5\) the simulated and derived coverages are 0.82016 and 0.82026 ML. A separate time-dependent calculation with a moving A step asserts the storage delay \(4FL^2/(3D_b)\), where \(D_b\) is the diffusivity on the uphill terrace, to within 3% for two opposite anisotropies. Quadrature and a direct sum are compared with the formulas for island nucleation by excess adatoms and for step repulsion. For the Si(001) example, with rough or assumed parameters, the output gives contact after 50 s, or about 53 s with weak absorption at the R steps. Both times leave out step repulsion. For the assumed adatom formation energy of 1.0 eV it slows the approach by about 6% at a front width of \(L/2\) and by about 25% at 0.768 nm. The effect grows exponentially as that energy falls: at 0.8 eV the steps would stop at a front width of about 2.7 nm and not pair.

## Verification by program

```python
"""
Result under test: on a staircase whose steps alternately reflect adatoms (R)
and absorb them from both sides (A), with equal terraces of width L, each A step
meets the R step on its downhill side after half a monolayer has been deposited.

Symbols: F flux (monolayers/s); D diffusivity towards the steps; n excess adatom
coverage per site; front/back = terrace downhill/uphill of an A step;
k attachment velocity of an imperfect R step; epsilon = k L / D.
The surface descends towards +x and coverage = F * time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, dblquad
from scipy.linalg import solve_banded


def solve_terrace(length, D, k, F, cells=200):
    """Finite-volume steady diffusion: fluxes into R and A, stored adatoms."""
    h = length / cells
    to_R = 0.0 if k == 0 else 1.0 / (1.0 / k + h / (2 * D))
    to_A = 2 * D / h
    band = np.zeros((3, cells))
    band[0, 1:] = -D / h
    band[2, :-1] = -D / h
    band[1, :] = 2 * D / h
    band[1, 0] = D / h + to_R
    band[1, -1] = D / h + to_A
    n = solve_banded((1, 1), band, np.full(cells, F * h))
    return to_R * n[0], to_A * n[-1], h * n.sum()


def train_rates(front, back, D_front, D_back, eps, F):
    """Rates of change of terrace widths in a periodic train (unit L)."""
    f = np.array([solve_terrace(w, D_front, eps * D_front, F) for w in front])
    b = np.array([solve_terrace(w, D_back, eps * D_back, F) for w in back])
    speed_A = f[:, 1] + b[:, 1]
    speed_R = f[:, 0] + np.roll(b[:, 0], -1)
    return speed_R - speed_A, speed_A - np.roll(speed_R, 1)


def first_pairing(front, back, eps, D_front=300.0, D_back=2000.0):
    """Coverage at which the first A step reaches the R step ahead (F = 1)."""
    front, back = np.array(front, float), np.array(back, float)
    time, dt = 0.0, 0.004
    while front.min() > 0.02:
        df, db = train_rates(front, back, D_front, D_back, eps, 1.0)
        df, db = train_rates(front + dt / 2 * df, back + dt / 2 * db,
                             D_front, D_back, eps, 1.0)
        front, back, time = front + dt * df, back + dt * db, time + dt
    df, _ = train_rates(front, back, D_front, D_back, eps, 1.0)
    closing = df < 0
    return time + np.min(front[closing] / -df[closing])


def leaky_coverage(eps):
    """Derived pairing coverage for imperfectly reflecting R steps."""
    return 0.5 * (eps + np.sqrt((1 + eps) / eps) * np.arcsinh(np.sqrt(eps)))


def moving_boundary_pairing(D_front, D_back, M=40):
    """Time-dependent diffusion with a moving A step; L = F = 1, n = 0 at start."""
    y = np.arange(M) / M
    h = 1.0 / M

    def flux_into_A(n, width, D):
        return D / width * (4 * n[-1] - n[-2]) / (2 * h)

    def change(n, width, D, width_rate):
        ext = np.concatenate(([n[1]], n, [0.0]))
        second = (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / h**2
        first = (ext[2:] - ext[:-2]) / (2 * h)
        return D * second / width**2 + 1.0 + y * width_rate / width * first

    def speed(state):
        wf = state[-1]
        return (flux_into_A(state[:M], wf, D_front)
                + flux_into_A(state[M:2 * M], 2 - wf, D_back))

    def rhs(t, state):
        wf, v = state[-1], speed(state)
        return np.concatenate((change(state[:M], wf, D_front, -v),
                               change(state[M:2 * M], 2 - wf, D_back, v), [-v]))

    def nearly_met(t, state):
        return state[-1] - 0.005
    nearly_met.terminal = True
    start = np.zeros(2 * M + 1)
    start[-1] = 1.0
    sol = solve_ivp(rhs, (0, 2), start, method="BDF", events=nearly_met,
                    rtol=1e-7, atol=1e-11)
    assert sol.status == 1
    last = sol.y[:, -1]
    return sol.t[-1] + last[-1] / speed(last)


# --- tests of the step train ---
half = first_pairing([1, 1, 1], [1, 1, 1], 0.0)
assert abs(half - 0.5) < 1e-6
front0, back0 = np.array([0.9, 1.2, 0.7]), np.array([1.1, 0.7, 1.3])
unequal = first_pairing(front0, back0, 0.0)
unequal_law = np.min(front0 / (front0 + back0))
assert abs(unequal - unequal_law) < 1e-6
leak_test = first_pairing([1, 1], [1, 1], 0.5)
assert abs(leak_test - leaky_coverage(0.5)) < 5e-4
assert abs(leaky_coverage(1e-3) - 0.5 - 2e-3 / 3) < 2e-6
control, _ = train_rates(np.array([0.8, 0.8]), np.array([1.2, 1.2]),
                         300.0, 2000.0, 1e8, 1.0)
assert np.max(np.abs(control)) < 1e-4      # both kinds absorb: no pairing
_, _, stored = solve_terrace(1.7, 40.0, 0.0, 1.0)
assert abs(stored / (1.7**3 / (3 * 40.0)) - 1) < 1e-3

# --- storage delay, for two opposite anisotropies ---
# The neglected next order is about 4 F L^2 / D_back, below 2 percent here.
delays = []
for D_f, D_b in ((100.0, 500.0), (2500.0, 250.0)):
    delay = moving_boundary_pairing(D_f, D_b) - 0.5
    law = 4 / (3 * D_b)
    assert abs(delay / law - 1) < 0.03
    delays.append((delay, law))

# --- worked example: Si(001), rough typical or assumed parameters ---
T, F, miscut = 800.0, 0.01, 1.5
a_bulk = 0.543                       # nm
E_fast, E_slow, D0 = 0.67, 1.0, 1e11  # eV, eV, nm^2/s
E_reflect = 0.40                     # extra barrier for attachment at R, eV
E_adatom, E_desorb, attempt = 1.0, 3.0, 1e13   # eV, eV, 1/s
Lam, capture = 0.1, 3.0              # eV/nm, capture number
kT = const.k * T / const.e
a_s, height = a_bulk / np.sqrt(2), a_bulk / 4
site = a_s**2
L = height / np.tan(np.radians(miscut))
D_back, D_front = D0 * np.exp(-E_fast / kT), D0 * np.exp(-E_slow / kT)
_, in_front, _ = solve_terrace(L, D_front, 0.0, F)
_, in_back, _ = solve_terrace(L, D_back, 0.0, F)
v_A = in_front + in_back
t_pair = L / v_A
assert abs(t_pair * F - 0.5) < 1e-6
n_front = F * L**2 / (2 * D_front)
n_back_end = F * (2 * L)**2 / (2 * D_back)
n_eq = np.exp(-E_adatom / kT)
storage = 4 * F * L**2 / (3 * D_back)
storage_slow = 4 * F * L**2 / (3 * D_front)

eps = L / a_s * np.exp(-E_reflect / kT)
theta_leak = leaky_coverage(eps)

# Islands per stretch L of step before pairing, from meetings between excess
# adatoms only, every such pair held stable; equilibrium adatoms are left out.
D_mean = np.sqrt(D_front * D_back)
isl_front = capture * D_mean * F * L**6 / (90 * site**2 * D_front**2)
isl_back = 63 * capture * D_mean * F * L**6 / (90 * site**2 * D_back**2)
for D, sign, formula in ((D_front, -1, isl_front), (D_back, 1, isl_back)):
    def width(theta):
        return L * (1 + sign * 2 * theta)

    def pair_rate(s, theta):
        n = F * (width(theta)**2 - s**2) / (2 * D)
        return capture * D_mean * n**2 / site**2 * L / F
    direct = dblquad(pair_rate, 0, 0.5, 0, width, epsabs=1e-14)[0]
    assert abs(direct / formula - 1) < 1e-6

desorb_rate = attempt * np.exp(-E_desorb / kT)
desorb_loss = desorb_rate * max(L**2 / (3 * D_front), 4 * L**2 / (3 * D_back))


def repulsive_force(u):
    return Lam * np.pi / (2 * L) * np.tan(np.pi * u / 2)


m = np.arange(1, 200001)
gap = L * (1 - 0.5)
force_sum = Lam * (1 / gap + np.sum(1 / (gap + 2 * L * m)
                                    + 1 / (gap - 2 * L * m)))
assert abs(force_sum / repulsive_force(0.5) - 1) < 1e-5


def repulsion_ratio(u):
    """Leakage driven by repulsion relative to growth-driven closing (upper size)."""
    k_sum = (D_front + D_back) / a_s * np.exp(-E_reflect / kT)
    return k_sum * n_eq * 2 * site * repulsive_force(u) / kT / (L * F)


u_close = 1 - 2 * a_s / L
print(f"Pairing coverage, equal terraces, simulated: {half:.6f} ML")
print(f"Unequal train, simulated / law: {unequal:.5f} / {unequal_law:.5f} ML")
print(f"Leaky R, epsilon 0.5, simulated / law: {leak_test:.5f} / "
      f"{leaky_coverage(0.5):.5f} ML")
for name, (d, law) in zip(("slow front", "slow back"), delays):
    print(f"Storage delay, {name}, simulated / law: {d:.6f} / {law:.6f} ML")
print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Flux: {F:.3f} ML/s; miscut: {miscut:.1f} degrees")
print(f"Bulk lattice constant: {a_bulk:.3f} nm")
print(f"Surface lattice constant: {a_s:.4f} nm; site area: {site:.4f} nm^2")
print(f"Step height: {height:.4f} nm; terrace width L: {L:.3f} nm")
print(f"Diffusion barriers fast / slow: {E_fast:.2f} / {E_slow:.2f} eV")
print(f"Diffusion prefactor: {D0:.1e} nm^2/s")
print(f"D back (fast): {D_back:.3e} nm^2/s")
print(f"D front (slow): {D_front:.3e} nm^2/s")
print(f"Speed of A steps: {v_A:.4f} nm/s")
print(f"Pairing time: {t_pair:.2f} s; coverage: {F*t_pair:.4f} ML")
print(f"Front / back width at half that time: {L-v_A*t_pair/2:.3f} / "
      f"{L+v_A*t_pair/2:.3f} nm")
print(f"Terrace between double steps: {2*L:.3f} nm")
print(f"Largest excess coverage, front at start: {n_front:.3e} per site")
print(f"Largest excess coverage, back at pairing: {n_back_end:.3e} per site")
print(f"Storage delay: {storage:.2e} ML")
print(f"Storage delay if back terrace were slow: {storage_slow:.2e} ML")
print(f"Extra attachment barrier at R: {E_reflect:.2f} eV")
print(f"Leakage parameter epsilon: {eps:.4f} (dimensionless)")
print(f"Pairing with leakage: {theta_leak:.4f} ML, {theta_leak/F:.2f} s")
print(f"Capture number: {capture:.1f} (dimensionless)")
print(f"Islands per length L, excess adatoms only, front: {isl_front:.3e} (count)")
print(f"Islands per length L, excess adatoms only, back: {isl_back:.3e} (count)")
print(f"Desorption barrier: {E_desorb:.1f} eV; attempt rate: {attempt:.0e} 1/s")
print(f"Largest desorbed fraction, excess adatoms only: {desorb_loss:.1e} (dimensionless)")
print(f"Adatom formation energy: {E_adatom:.1f} eV; n_eq: {n_eq:.2e} per site")
print(f"Repulsion strength Lambda: {Lam:.2f} eV/nm")
print(f"Repulsion / growth, front width L/2: {repulsion_ratio(0.5):.4f}")
print(f"Repulsion / growth, front width {2*a_s:.3f} nm: "
      f"{repulsion_ratio(u_close):.4f}")
print(f"Chemical potential difference there: "
      f"{2*site*repulsive_force(u_close):.4f} eV")
print("success")
```

Running it gives:

```
Pairing coverage, equal terraces, simulated: 0.500000 ML
Unequal train, simulated / law: 0.35000 / 0.35000 ML
Leaky R, epsilon 0.5, simulated / law: 0.82016 / 0.82026 ML
Storage delay, slow front, simulated / law: 0.002647 / 0.002667 ML
Storage delay, slow back, simulated / law: 0.005252 / 0.005333 ML
Temperature: 800 K; kT: 0.06894 eV
Flux: 0.010 ML/s; miscut: 1.5 degrees
Bulk lattice constant: 0.543 nm
Surface lattice constant: 0.3840 nm; site area: 0.1474 nm^2
Step height: 0.1358 nm; terrace width L: 5.184 nm
Diffusion barriers fast / slow: 0.67 / 1.00 eV
Diffusion prefactor: 1.0e+11 nm^2/s
D back (fast): 6.014e+06 nm^2/s
D front (slow): 5.015e+04 nm^2/s
Speed of A steps: 0.1037 nm/s
Pairing time: 50.00 s; coverage: 0.5000 ML
Front / back width at half that time: 2.592 / 7.776 nm
Terrace between double steps: 10.368 nm
Largest excess coverage, front at start: 2.679e-06 per site
Largest excess coverage, back at pairing: 8.937e-08 per site
Storage delay: 5.96e-08 ML
Storage delay if back terrace were slow: 7.15e-06 ML
Extra attachment barrier at R: 0.40 eV
Leakage parameter epsilon: 0.0408 (dimensionless)
Pairing with leakage: 0.5271 ML, 52.71 s
Capture number: 3.0 (dimensionless)
Islands per length L, excess adatoms only, front: 6.501e-02 (count)
Islands per length L, excess adatoms only, back: 2.848e-04 (count)
Desorption barrier: 3.0 eV; attempt rate: 1e+13 1/s
Largest desorbed fraction, excess adatoms only: 2.3e-10 (dimensionless)
Adatom formation energy: 1.0 eV; n_eq: 5.02e-07 per site
Repulsion strength Lambda: 0.10 eV/nm
Repulsion / growth, front width L/2: 0.0598
Repulsion / growth, front width 0.768 nm: 0.2524
Chemical potential difference there: 0.0377 eV
success
```
